Thermal width of an inelastic tunnelling peak for a sharp phonon mode

A thin dielectric separates two metallic electrodes, the source and the receiver, both at temperature T. A tunnelling electron can give one quantum ħω to a vibration of the dielectric, or take one from it. This opens an extra current path near the voltage ħω/e, which appears as a peak in d²I/dV². The problem is to find the shape and width of this peak when the mode itself has no width, and then to judge what the result means for a high-k gate stack.

Conventions and assumptions:

- The elementary charge e is positive. A positive V raises the source Fermi level by eV above that of the receiver, and I counts electron flow from source to receiver as positive. V is the difference of the Fermi levels, so any voltage lost in series resistance has been removed.
- Energies ε are measured from the receiver Fermi level, and f(ε) = 1/(1 + e^(ε/kT)).
- The coupling is weak, so the golden rule with one quantum exchanged suffices. The correction that the vibration makes to the elastic current is left out.
- Densities of states and matrix elements are constant over several kT around the Fermi levels. They enter through one constant K, common to both directions.
- The mean occupation n of the mode does not depend on V.

**(a) An electron crosses from source to receiver and emits one quantum. Find how this flow depends on voltage.**

An electron that ends at energy ε started at ε + ħω. The starting state is filled with probability f(ε + ħω − eV), because the source Fermi level lies at eV. The final state is empty with probability 1 − f(ε). With

u = eV − ħω,

the current of this process is K(n+1)F(u), where

F(u) = ∫ f(ε − u)[1 − f(ε)] dε,

over all energies. The factor n + 1 is the usual one for emission into a mode of occupation n.

Put z = e^(ε/kT) and a = e^(−u/kT). Then

f(ε − u) = 1/(1 + az), 1 − f(ε) = z/(1 + z), dε = kT dz/z,

and the factors z cancel:

F(u) = kT ∫₀^∞ dz / [(1 + az)(1 + z)].

Partial fractions give

1/[(1 + az)(1 + z)] = [1/(1 + z) − a/(1 + az)]/(1 − a),

since the numerator on the right, over the common denominator, is 1 + az − a − az = 1 − a. Hence

F(u) = kT/(1 − a) · ln[(1 + z)/(1 + az)], taken from z = 0 to ∞.

The logarithm is 0 at the lower limit and ln(1/a) = u/kT at the upper one, so

F(u) = u/(1 − e^(−u/kT)).

Far above threshold F ≈ u: the number of usable initial states grows linearly with voltage. Far below threshold F ≈ |u| e^(−|u|/kT): the missing energy |u| must come from thermally excited electrons in the source, from thermally emptied states below the receiver Fermi level, or from both. At threshold F = kT. Temperature rounds the corner of a function that would otherwise be zero up to u = 0 and then rise with slope 1.

A useful identity follows. Since F(−u) = u/(e^(u/kT) − 1) and F(u) = u e^(u/kT)/(e^(u/kT) − 1),

F(u) − F(−u) = u.

**(b) Include absorption and the reverse direction. Does the occupation of the mode affect the second derivative?**

Reversing the direction changes the sign of eV in the argument of F. Replacing emission by absorption changes the sign of ħω and replaces n + 1 by n. The net inelastic current is

I/K = (n+1)[F(eV − ħω) − F(−eV − ħω)] + n[F(eV + ħω) − F(ħω − eV)].

The identity from (a) removes the two terms with reversed arguments:

F(−eV − ħω) = F(eV + ħω) − (eV + ħω),

F(ħω − eV) = F(eV − ħω) − (eV − ħω).

After substitution, F(eV − ħω) has the coefficient (n + 1) − n = 1, and F(eV + ħω) has −(n + 1) + n = −1. The rest is (n+1)(eV + ħω) + n(eV − ħω) = (2n+1)eV + ħω. Therefore

I/K = F(eV − ħω) − F(eV + ħω) + (2n+1)eV + ħω.

At V = 0 the identity makes this vanish, as it must. The occupation multiplies only a term linear in V, so it drops out of the second derivative:

d²I/dV² = K e² [F″(eV − ħω) − F″(eV + ħω)].

A populated mode adds ohmic conductance but leaves the peak unchanged. If the current heats the mode, n depends on V and this conclusion fails.

The constant K can be traded for a measurable step. For ħω ≫ kT, F′(eV + ħω) is already 1 near V = ħω/e, while F′(eV − ħω) climbs from 0 to 1. There dI/dV rises from 2nKe to (2n+1)Ke, a step

ΔG = Ke.

**(c) Find the shape, height and area of the peak.**

Let x = u/kT and y = x/2. Multiplying numerator and denominator of F by e^y gives

F/kT = x e^y/(2 sinh y) = y(cosh y + sinh y)/sinh y = y coth y + y.

Each derivative with respect to x is half a derivative with respect to y. The first is

F′(u) = ½[coth y − y/sinh²y + 1].

In the second, coth y contributes −1/sinh²y and −y/sinh²y contributes −1/sinh²y + 2y cosh y/sinh³y. Thus

kT F″(u) = ¼[2y cosh y/sinh³y − 2/sinh²y],

which defines the peak function

χ(x) = (y cosh y − sinh y)/(2 sinh³y), y = x/2.

Near +ħω/e, with the mirror term negligible,

d²I/dV² = ΔG (e/kT) χ(x), x = (eV − ħω)/kT.

The function is even, because numerator and denominator are both odd in y. Near the centre,

y cosh y − sinh y = y³/3 + y⁵/30 + …, sinh³y = y³(1 + y²/2 + …),

so that

χ = (1/6)(1 + y²/10)(1 − y²/2) + … = 1/6 − x²/60 + ….

The height is 1/6. The area is the total change of F′, which runs from ½(−1 + 1) = 0 to ½(1 + 1) = 1. It is therefore 1 at any temperature: heating lowers and widens the peak, but the conductance step under it stays the same. For large x, sinh y and cosh y both approach e^y/2, and χ ≈ (x − 2)e^(−x).

**(d) Show that there is one half-height point on each side, and find the full width at half maximum.**

It helps to differentiate F before doing the integral. With h(ε) = −f′(ε),

F′(u) = ∫ h(ε − u)[1 − f(ε)] dε = ∫ h(s)[1 − f(s + u)] ds,

F″(u) = ∫ h(s) h(s + u) ds.

The peak is thus the overlap of two thermal functions, one from each Fermi edge. Explicitly,

h(ε) = 1/[4kT cosh²(ε/2kT)],

which is even and falls steadily away from zero.

Now measure energies in kT. Because h is even, χ(x) = ∫ h(t)h(x − t) dt. Differentiate, exchange t and x − t, and fold the negative half of the range onto the positive half, using that h′ is odd:

χ′(x) = ∫₀^∞ h′(t)[h(x − t) − h(x + t)] dt.

For positive x and t, |x − t| < x + t, so the bracket is positive, while h′(t) is negative. Hence χ′(x) < 0 for every x > 0. The curve falls steadily from 1/6 to 0 and passes the value 1/12 once on each side.

Setting χ = 1/12 gives

y cosh y − sinh y = sinh³y/6.

This equation has no elementary solution. Its positive root, found numerically, is y_h = 1.35979. The half-height points are x = ±2y_h, so

W = 4y_h kT/e = 5.439 kT/e,

or 0.4687 mV per kelvin. As an independent test, the flow in (a) was summed directly from the Fermi factors and differentiated numerically. Its width is also 5.4392 kT/e.

**(e) How much of the width comes from each electrode?**

Let the receiver be cold and the source stay at T, and consider forward emission. The overlap formula still holds, with a separate thermal function for each electrode. The cold one becomes a spike of unit area, so the peak takes the shape of the single function h of the warm electrode. Half height requires

cosh²(x/2) = 2, so x/2 = ±ln(1 + √2).

The full width is

4 ln(1 + √2) = 2 ln(3 + 2√2) = 3.526, in units of kT/e.

A direct sum with the receiver at 0.05 T gives 3.534, close to this limit. The second warm edge therefore raises the width from 3.53 to 5.44. The two widths do not simply add, which would give 7.05, nor do they add as squares, which would give √2 × 3.526 = 4.99. That rule holds for the widths of Gaussian curves, and h is not Gaussian.

**(f) The second derivative is usually recorded with a lock-in amplifier. What does a finite modulation do to the peak?**

Let the voltage be V + V₀ cos θ, with θ advancing uniformly in time and slowly enough for the current to follow. The second-harmonic amplitude is

A₂ = (1/π) ∫₀^2π I(V + V₀ cos θ) cos 2θ dθ.

Integrate by parts with cos 2θ = d(½ sin 2θ)/dθ. The boundary terms cancel by periodicity, and dI/dθ = −V₀ sin θ I′. Using sin 2θ = 2 sin θ cos θ,

A₂ = (V₀/π) ∫₀^2π I′ sin²θ cos θ dθ.

A second integration by parts, with sin²θ cos θ = d(sin³θ/3)/dθ, gives

A₂ = (V₀²/3π) ∫₀^2π I″ sin⁴θ dθ.

Substitute v = V₀ cos θ. The two halves of the cycle contribute equally, and |dθ| = dv/(V₀ sin θ) on the first half, so

A₂ = (V₀²/4) ∫ I″(V + v) k(v) dv, from −V₀ to V₀,

k(v) = 8(1 − v²/V₀²)^(3/2)/(3πV₀).

The kernel k has unit area. The recorded peak is the true one averaged over k. At half height (1 − v²/V₀²)^(3/2) = ½, so the kernel's own width is

W_mod = 2V₀ √(1 − 2^(−2/3)).

A small V₀ leaves the shape alone, but the signal falls as V₀². Reducing the modulation well below the thermal width costs signal and gains little resolution.

**(g) Apply the results to an aluminium/HfO₂/n⁺-silicon stack with a 2 nm film and a mode at 50 meV, at 4.2, 77 and 300 K.**

The mode energy is a rough value within the range of hafnia's optical vibrations. The inelastic step is assumed to be 1% of the total conductance G. Electrons flow from the metal into the silicon.

At 4.2 K, kT = 0.3619 meV, and

W = 5.439 × 0.3619 mV = 1.97 mV.

The peak height relative to the conductance is

0.01/(6 × 0.3619 mV) = 4.6 V⁻¹.

At 77 K the width is 36.1 mV and the height falls to 0.25 V⁻¹. The mirror peak changes the width by less than 0.1% at both temperatures.

At 300 K the formula gives 140.6 mV, but this is no longer the width of the observable feature. The positive peak and its negative mirror are separated by 2ħω/e = 100 mV, so they overlap and partly cancel. The remaining positive lobe has a width of 108 mV, or 4.18 kT/e. The condition ħω ≫ kT has failed, since ħω/kT is only 1.93.

The opposite limit shows where this leads. With b = ħω/kT ≪ 1,

χ(x₀ − b) − χ(x₀ + b) ≈ −2b χ′(x₀), x₀ = eV/kT.

The position of the lobe is then set by kT and not by the mode. Its height, which carries the prefactor e/kT and the factor b, falls as 1/T². The spectrum no longer identifies the vibration.

**(h) Which neglected effects matter for this stack?**

Instrument and linewidth. A modulation of 1 mV rms has V₀ = 1.414 mV and W_mod = 1.72 mV. Averaging the 4.2 K peak over k gives 2.50 mV. Adding the two widths as squares would give 2.62 mV, about 5% more than the computed value. If the mode also has a Lorentzian width of 2 meV, a rough assumption, the peak is a superposition of shifted thermal peaks and its width becomes 3.76 mV. At 4.2 K the thermal width is then a lower limit, and at 77 K it dominates.

Silicon as an electrode. A doping of N = 2 × 10²⁰ cm⁻³ fills six valleys, each with two spin states, so N = 6k_F³/(3π²). With a density-of-states mass of 0.321 m_e, which averages over the anisotropic valley, ħ²k_F²/2m gives a Fermi energy E_F = 117.5 meV. The negative gate lowers this at the surface. For small potentials the electron density changes by the fraction (3/2)δE/E_F, and Poisson's equation then gives the screening length

λ = √(2ε_Si E_F/(3e²N)) = 0.503 nm.

Take rough permittivities of 20 for the film and 11.7 for silicon, and add a rough built-in voltage of 0.10 V, assumed to have the depleting sign, to the 0.05 V of bias. Continuity of the displacement gives the film field

0.15 V/(2.0 nm + 0.503 nm × 20/11.7) = 0.052 V/nm = 0.52 MV/cm.

This is well below a rough breakdown field of 4 MV/cm. The silicon takes up 45 mV, which leaves a surface Fermi energy E_s of 72 meV. The drop is 38% of E_F, so linear screening is an estimate only. The bent region is also much thinner than the Fermi wavelength 2π/k_F ≈ 6 nm, so the electron waves do not follow it locally, and a surface Fermi energy E_s is only a rough device.

Varying states and barrier. The tunnelling probability goes as e^(−2κd), with κ = √(2mφ)/ħ, d the film thickness and φ the barrier height. Since κ grows as √φ, the logarithm of the probability rises with electron energy at the rate s = κd/φ. For a barrier of 1.5 eV and a mass of 0.2 m_e, both rough, s = 3.74 eV⁻¹. Give each final state the weight

w(ε) = √(1 + ε/E_s) e^(sε),

and the whole current a factor e^(−s eV/2), because the bias raises the mean barrier seen from the silicon Fermi level. Here E_s is held at its value for 50 mV, as if every further change in bias fell across the film. By the estimate above the silicon takes about 30% of such a change (45 of 150 mV). This lowers E_s as the bias rises and offsets much of the growth of w, so the results below overstate the effect of this weight. The weight also counts all silicon states of one energy alike, and this works the other way. At a high barrier the amplitude of a silicon wave is proportional to its wave number normal to the interface, so the summed weight grows roughly as the 3/2 power of the energy above the band edge. Its logarithmic slope is then about 3/(2E_F) = 12.8 eV⁻¹, in place of 1/(2E_s) = 6.9 eV⁻¹. The numbers below belong to the square-root weight and are not upper bounds. The width, with heights measured from zero, becomes 5.47 kT/e at 4.2 K, a change of +0.6% from the constant-weight value. At 77 K it becomes 6.06 kT/e, a change of +11%. One contribution can be seen by repeating the derivation of (d) with w included and integrating by parts:

F_w″(u) = ∫ [w h + w′(1 − f)] h(ε − u) dε.

The second term is a floor on the high-voltage side, and it pushes the upper half-height point outwards. As far as this effect alone is concerned, the rule of (d) is good to 1 or 2% at 4.2 K. At 77 K the result depends on the weight. With the square-root weight the 11% belongs to a fixed E_s, and it shrinks to a few per cent if E_s falls with bias as estimated above. With the 3/2-power weight the floor, about 13 eV⁻¹, is as large as half the peak height, 1/(12kT) = 12.6 eV⁻¹. The width measured from zero then changes by tens of per cent or loses its upper half-height point, and the floor must be subtracted before a width is read.

Elastic baseline. With the same weight, the elastic current at zero temperature is

I_el = (G/e) e^(−s eV/2) ∫₀^eV w(ε) dε.

With E_s held fixed, its second derivative at 50 mV is 6.0 V⁻¹ relative to G, which in this formula is the zero-bias conductance. The conductance at 50 mV is about 1.3 G, and relative to it the value is 4.6 V⁻¹. Either way it is of the same order as the 4.6 V⁻¹ peak. For this weight it would be smaller by a factor of two or more if E_s were allowed to fall with bias as estimated above. With E_s fixed, the baseline changes across the 4.2 K width by only −0.016 V⁻¹, or 0.4% of the peak height, so a smooth background can be subtracted. At 77 K this is harder. With E_s still fixed and the same slope held over 36 mV, the baseline would change by about 0.016 × 36.1/1.97 = 0.3 V⁻¹, comparable with the peak height of 0.25 V⁻¹.

Comparison with real stacks. The doping chosen here is high. A more lightly doped substrate has a smaller Fermi energy, and the assumption of a metallic electrode weakens. Real hafnia films have several vibrational modes, broadened by disorder, and often a thin interfacial silicon oxide with modes of its own. The assumption most clearly broken is that of a single sharp mode. In this example a linewidth of 2 meV alone moves the recorded width from 2.50 to 3.76 mV, and overlapping modes can merge into a wider band. The value 5.44 kT/e is therefore the thermal contribution to the resolution, under the conditions stated at the start, and not a prediction of the measured linewidth. The numerical output lists the values used here.

Table of computed values

```
FWHM, both electrodes warm: 5.4392 kT/e
FWHM from directly summed current: 5.4392 kT/e
half-height root y_half: 1.35979
peak height chi(0): 0.16667; area: 1.000000
FWHM, one electrode at zero temperature: 3.5255 kT/e
FWHM, receiver at 0.05 T, summed: 3.5343 kT/e
FWHM per kelvin: 0.4687 mV/K
phonon energy (rough): 50.0 meV
assumed conductance step: 1.0 %
T = 4.2 K: kT = 0.3619 meV, phonon/kT = 138.15
  ideal FWHM: 1.969 mV
  FWHM with mirror peak: 1.969 mV = 5.439 kT/e
  ideal peak height / total conductance: 4.605 1/V
T = 77.0 K: kT = 6.6353 meV, phonon/kT = 7.54
  ideal FWHM: 36.091 mV
  FWHM with mirror peak: 36.084 mV = 5.438 kT/e
  ideal peak height / total conductance: 0.251 1/V
T = 300.0 K: kT = 25.8520 meV, phonon/kT = 1.93
  ideal FWHM: 140.613 mV
  FWHM with mirror peak: 108.033 mV = 4.179 kT/e
  ideal peak height / total conductance: 0.064 1/V
modulation: 1.00 mV rms, amplitude 1.414 mV
lock-in FWHM alone: 1.721 mV
4.2 K thermal + lock-in FWHM: 2.495 mV
  root of summed squares: 2.615 mV
natural phonon FWHM (rough): 2.00 meV
4.2 K all three, FWHM: 3.756 mV
film: 2.0 nm, barrier 1.50 eV, mass 0.20 m_e (rough)
silicon doping: 2.0e+20 cm^-3
silicon valley density-of-states mass: 0.321 m_e
silicon bulk Fermi energy: 117.5 meV
permittivities (rough): film 20.0, Si 11.7
built-in voltage (rough): 0.10 V
silicon screening length: 0.503 nm
silicon surface potential drop: 45.1 mV
silicon surface Fermi energy: 72.4 meV
oxide field: 0.524 MV/cm; breakdown (rough): 4.0 MV/cm
log-slope of barrier transmission: 3.741 1/eV
4.2 K FWHM with varying states and barrier: 5.471 kT/e (+0.58 %)
77.0 K FWHM with varying states and barrier: 6.061 kT/e (+11.44 %)
elastic baseline at peak / conductance: 6.037 1/V
baseline change across 4.2 K FWHM: -0.0163 1/V
```
